# Why quasi-Fermi levels stay nearly flat across a forward-biased junction: a numerical check

```python
"""Quasi-Fermi-level drops across a forward-biased silicon p-n junction.

Result under test, for electrons (holes are the mirror image), in low injection,
with constant mobility and a band bending of several kT on the side where the
carrier is in the minority (a strongly one-sided junction can exceed the bound):
  0 <= drop/kT <= (debye/reach)*(E1(delta)+exp(-delta)/4) + W^2/(2 L^2)
debye: Debye length of the side where the carrier is in the minority
L: minority diffusion length; reach = L*tanh(neutral width/L)
W: width between planes where majority density = doping*exp(-delta)
Also tested: drop/kT = log((1+s)/(1+s*exp(-qV/kT))), s = debye*I/reach,
with I the integral of exp(-u)/sqrt(2(u+exp(-u)-1)) from delta to infinity.
The reference is a full numerical drift-diffusion solution.
Internal units: cm, s, V; potentials and levels are divided by kT/q or kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import exp1

q = const.e
T = 300.0
VT = const.k * T / q
eps = 11.7 * const.epsilon_0 / 100.0       # F/cm
NA, ND, NI = 2e17, 5e17, 1e10              # cm^-3
mu_n, mu_p = 500.0, 200.0                  # cm^2/(V s)
tau = 1e-8                                 # s, both carriers
side = 2e-4                                # cm of silicon on each side
delta = 0.05
Dn, Dp = mu_n * VT, mu_p * VT
Ln, Lp = np.sqrt(Dn * tau), np.sqrt(Dp * tau)
K = q / (eps * VT)
debye_p, debye_n = 1 / np.sqrt(K * NA), 1 / np.sqrt(K * ND)

# Grid refined around the metallurgical junction at x = 0
stretch = 6e-6
half = stretch * np.sinh(np.linspace(0, np.arcsinh(side / stretch), 701))
x = np.concatenate([-half[:0:-1], half])
h = np.diff(x)
cell = 0.5 * (h[1:] + h[:-1])
doping = np.where(x < 0, -NA, ND)
doping[x == 0] = 0.5 * (ND - NA)
mid = len(half) - 1


def bernoulli(d):
    d = np.where(d == 0, 1e-300, d)
    return d / np.expm1(d)


def flux_coefficients(phi, D):
    d = np.diff(phi)
    return D * bernoulli(d) / h, D * bernoulli(-d) / h


def carrier_flux(phi, D, dens):
    up, down = flux_coefficients(phi, D)
    return up * dens[1:] - down * dens[:-1]


def continuity(phi, D, other, den, ni, left, right):
    """Steady density for flux divergence = recombination."""
    up, down = flux_coefficients(phi, D)
    ab = np.zeros((3, len(x)))
    rhs = np.zeros(len(x))
    ab[0, 2:] = -up[1:]
    ab[2, :-2] = -down[:-1]
    ab[1, 1:-1] = down[1:] + up[:-1] + cell * (other / den)[1:-1]
    rhs[1:-1] = cell * ni**2 / den[1:-1]
    ab[1, 0], ab[1, -1] = 2 * down[0], 2 * up[-1]
    rhs[0], rhs[-1] = ab[1, 0] * left, ab[1, -1] * right
    return solve_banded((1, 1), ab, rhs)


def poisson(psi, efn, efp, ni):
    """Newton solution of Poisson's equation at given quasi-Fermi levels."""
    psi = psi.copy()
    for _ in range(200):
        n, p = ni * np.exp(efn + psi), ni * np.exp(-efp - psi)
        res = np.zeros(len(x))
        res[1:-1] = np.diff(np.diff(psi) / h) + K * cell * (p - n + doping)[1:-1]
        ab = np.zeros((3, len(x)))
        ab[0, 2:] = 1 / h[1:]
        ab[2, :-2] = 1 / h[:-1]
        ab[1, 1:-1] = -1 / h[1:] - 1 / h[:-1] - K * cell * (n + p)[1:-1]
        ab[1, 0], ab[1, -1] = -2 / h[0], -2 / h[-1]
        step = solve_banded((1, 1), ab, -res)
        psi += np.clip(step, -1, 1)
        if np.max(np.abs(step)) < 1e-9:
            return psi
    raise RuntimeError("Poisson iteration did not converge")


def solve_diode(V, ni=NI):
    """Self-consistent solution and the quantities measured on it."""
    v = V / VT
    psi_left, psi_right = v - np.log(NA / ni), np.log(ND / ni)
    barrier = psi_right - psi_left
    xp = np.sqrt(2 * barrier * ND / (K * NA * (NA + ND)))
    xn = xp * NA / ND
    psi = np.where(x < 0,
                   psi_left + np.clip(x + xp, 0, None)**2 / (2 * debye_p**2),
                   psi_right - np.clip(xn - x, 0, None)**2 / (2 * debye_n**2))
    efn, efp = np.zeros(len(x)), np.full(len(x), -v)
    psi = poisson(psi, efn, efp, ni)
    n, p = ni * np.exp(efn + psi), ni * np.exp(-efp - psi)
    for _ in range(400):
        den = tau * (n + p + 2 * ni)
        n = continuity(psi, Dn, p, den, ni, ni**2 / NA, ND)
        den = tau * (n + p + 2 * ni)
        p = continuity(-psi, Dp, n, den, ni, NA, ni**2 / ND)
        efn_new, efp_new = np.log(n / ni) - psi, -psi - np.log(p / ni)
        psi_new = poisson(psi, efn_new, efp_new, ni)
        change = max(np.max(np.abs(psi_new - psi)),
                     np.max(np.abs(efn_new - efn)),
                     np.max(np.abs(efp_new - efp)))
        efn, efp = efn_new, efp_new
        if change < 1e-8:
            break
        psi = psi_new
    else:
        raise RuntimeError("carrier iteration did not converge")
    # edges of the space-charge region
    ia = np.where((p >= NA * np.exp(-delta)) & (x < 0))[0][-1]
    ib = np.where((n >= ND * np.exp(-delta)) & (x > 0))[0][0]
    xa = np.interp(np.log(NA) - delta, np.log([p[ia + 1], p[ia]]),
                   [x[ia + 1], x[ia]])
    xb = np.interp(np.log(ND) - delta, np.log([n[ib - 1], n[ib]]),
                   [x[ib - 1], x[ib]])
    s = dict(v=v, psi=psi, n=n, p=p, efn=efn, efp=efp, ia=ia, ib=ib,
             xa=xa, xb=xb, W=xb - xa)
    ena, enb = np.interp([xa, xb], x, efn)
    epa, epb = np.interp([xa, xb], x, efp)
    s["drop_n"], s["drop_p"] = enb - ena, epb - epa
    s["bulk"] = (epa - efp[0]) + (efn[-1] - enb)
    s["share_n"] = (efn[mid] - ena) / (enb - ena)
    s["R"] = (n * p - ni**2) / (tau * (n + p + 2 * ni))
    s["flux_n"] = carrier_flux(psi, Dn, n)
    s["flux_p"] = -carrier_flux(-psi, Dp, p)
    s["Rtotal"] = np.sum((s["R"][1:-1] * cell)[ia:ib - 1])
    s["J"] = q * (s["flux_n"][ia] + s["Rtotal"] + s["flux_p"][ib - 1])
    s["reach_n"] = Ln * np.tanh((xa - x[0]) / Ln)
    s["reach_p"] = Lp * np.tanh((x[-1] - xb) / Lp)
    s["field"] = VT * np.max(np.abs(np.diff(psi)) / h)
    return s


def edge_integral(d):
    return quad(lambda u: np.exp(-u) / np.sqrt(2 * (u + np.expm1(-u))),
                d, np.inf, epsabs=1e-11, limit=200)[0]


def edge_bound(d):
    return exp1(d) + np.exp(-d) / 4


for d in (0.01, 0.05, 0.3, 1.0, 3.0):
    assert edge_integral(d) < edge_bound(d)
I = edge_integral(delta)


def formula(s, carrier):
    ratio = (debye_p / s["reach_n"] if carrier == "n"
             else debye_n / s["reach_p"]) * I
    return np.log1p(ratio) - np.log1p(ratio * np.exp(-s["v"]))


def upper_bound(s, carrier):
    if carrier == "n":
        return debye_p / s["reach_n"] * edge_bound(delta) + s["W"]**2 / (2 * Ln**2)
    return debye_n / s["reach_p"] * edge_bound(delta) + s["W"]**2 / (2 * Lp**2)


meV = 1000 * VT
runs = {V: solve_diode(V) for V in (0.2, 0.4, 0.6, 0.7, 0.8, -1.0)}
for V in (0.2, 0.4, 0.6, 0.7):
    s = runs[V]
    for c in "np":
        drop = s["drop_" + c]
        assert 0 <= drop <= upper_bound(s, c), (V, c, drop, upper_bound(s, c))
        # 5 %: finite barrier, junction recombination and edge tails
        assert abs(drop / formula(s, c) - 1) < 0.05, (V, c, drop, formula(s, c))

# Current integral against the directly measured level difference at 0.6 V
m = runs[0.6]
span = slice(m["ia"], m["ib"])
n_mid = np.sqrt(m["n"][1:] * m["n"][:-1])
integrand = m["flux_n"] * h / (Dn * n_mid)
integral = np.sum(integrand[span])
direct = m["efn"][m["ib"]] - m["efn"][m["ia"]]
assert abs(integral / direct - 1) < 0.005      # second-order grid error
assert m["share_n"] > 0.95
drift_ratio = np.max((Dn * n_mid * np.abs(np.diff(m["psi"])) / h)[span]) \
    / m["flux_n"][m["ia"]]
assert drift_ratio > 1e3

# Low bias: recombination dominates the current but not the drop
r = runs[0.2]
ia, ib = r["ia"], r["ib"]
current_ratio = 1 + r["Rtotal"] / r["flux_n"][ia]
assert current_ratio > 50
cumulative = np.cumsum(r["R"][ia + 1:ib] * cell[ia:ib - 1])
recomb_drop = np.sum(cumulative * h[ia + 1:ib]
                     / (Dn * np.sqrt(r["n"][ia + 1:ib] * r["n"][ia + 2:ib + 1])))
recomb_bound = r["W"]**2 / (2 * Ln**2)
assert 0 < recomb_drop < recomb_bound
naive = current_ratio * r["flux_n"][ia] * np.sum(
    (h / (Dn * np.sqrt(r["n"][1:] * r["n"][:-1])))[ia:ib])
assert naive > 10 * r["drop_n"]

# Reverse bias and the high-current end
rev = runs[-1.0]
for c in "np":
    assert rev["drop_" + c] < -20
    assert abs(rev["drop_" + c] - formula(rev, c)) < 0.1
high = runs[0.8]
assert high["bulk"] > high["drop_n"] + high["drop_p"]
assert m["bulk"] < m["drop_n"] + m["drop_p"]

# Effects left out, sized with rough typical silicon parameters
vsat, Nc, Nv, Ea, auger, narrowing = 1e7, 2.8e19, 3.1e19, 0.045, 3e-31, 0.030
sat_formula = Dn * np.exp(-delta) / (vsat * m["reach_n"])
sat_numeric = np.sum((integrand * Dn * np.abs(np.diff(m["psi"])) / h / vsat)[span])
assert abs(sat_numeric / sat_formula - 1) < 0.05
degeneracy = ND / Nc / np.sqrt(8)
g = 4 * NA / Nv * np.exp(Ea / VT)
ionized = (np.sqrt(1 + 4 * g) - 1) / (2 * g)
narrow = solve_diode(0.6, NI * np.exp(narrowing / (2 * VT)))
narrow_change = narrow["drop_n"] / m["drop_n"] - 1
assert abs(narrow_change) < 0.02
auger_time = 1 / (auger * ND**2)
hot = 350.0 / T
L_hot = Ln * np.sqrt(hot)
reach_hot = L_hot * np.tanh((m["xa"] - x[0]) / L_hot)
hot_drop = meV * hot * np.log1p(debye_p * np.sqrt(hot) * I / reach_hot)

print(f"T = {T:.0f} K, kT = {meV:.3f} meV, ni = {NI:.1e} cm^-3")
print(f"NA = {NA:.1e}, ND = {ND:.1e} cm^-3, rel. permittivity 11.7")
print(f"mobility n, p = {mu_n:.0f}, {mu_p:.0f} cm2/Vs; lifetime {tau*1e9:.0f} ns")
print(f"silicon on each side = {side*1e4:.1f} um; delta = {delta}")
print(f"built-in voltage = {VT*np.log(NA*ND/NI**2):.3f} V")
print(f"diffusion constant n, p = {Dn:.2f}, {Dp:.2f} cm2/s")
print(f"diffusion length n, p = {Ln*1e4:.3f}, {Lp*1e4:.3f} um")
print(f"Debye length p side, n side = {debye_p*1e7:.2f}, {debye_n*1e7:.2f} nm")
print(f"edge integral I = {I:.4f}, its upper bound = {edge_bound(delta):.4f}")
print("Forward bias: width, current, drops (solved / formula / bound)")
for V in (0.2, 0.4, 0.6, 0.7):
    s = runs[V]
    print(f"V = {V} V: W = {s['W']*1e7:.1f} nm, J = {s['J']:.3e} A/cm2")
    for c, name in (("n", "electron"), ("p", "hole")):
        print(f"  {name} drop {meV*s['drop_'+c]:.4f} / "
              f"{meV*formula(s, c):.4f} / {meV*upper_bound(s, c):.4f} meV")
print("Details at 0.6 V")
print(f"reach n, p = {m['reach_n']*1e4:.3f}, {m['reach_p']*1e4:.3f} um")
print(f"s for electrons = {debye_p*I/m['reach_n']:.5f}")
print(f"electron density at p edge = {m['n'][m['ia']]:.3e} cm^-3")
print(f"current integral, level difference = {meV*integral:.4f}, {meV*direct:.4f} meV")
print(f"share of electron drop on p side = {100*m['share_n']:.2f} %")
print(f"peak electron drift / net electron current = {drift_ratio:.2e}")
print(f"sum of majority drops in neutral regions = {meV*m['bulk']:.2e} meV")
print("Recombination at 0.2 V")
print(f"electron current at n edge / at p edge = {current_ratio:.1f}")
print(f"recombination part of drop = {meV*recomb_drop:.5f} meV")
print(f"its bound = {meV*recomb_bound:.5f} meV")
print(f"bound with largest current outside integral = {meV*naive:.2f} meV")
print("Outside the moderate forward range")
print(f"-1 V electron drop solved, formula = {VT*rev['drop_n']:.4f}, "
      f"{VT*formula(rev, 'n'):.4f} eV")
print(f"-1 V hole drop solved, formula = {VT*rev['drop_p']:.4f}, "
      f"{VT*formula(rev, 'p'):.4f} eV")
print(f"0.8 V: J = {high['J']:.1f} A/cm2, n/NA at p edge = "
      f"{high['n'][high['ia']]/NA:.4f}")
print(f"0.8 V junction drops n, p = {meV*high['drop_n']:.3f}, "
      f"{meV*high['drop_p']:.3f} meV")
print(f"0.8 V sum of neutral-region drops = {meV*high['bulk']:.3f} meV")
print("Neglected effects (rough silicon parameters)")
print(f"velocity saturation {vsat:.0e} cm/s: adds up to {meV*sat_formula:.3f} meV")
print(f"degeneracy, Nc = {Nc:.1e} cm^-3: level shift {meV*degeneracy:.3f} meV")
print(f"acceptors {Ea*1000:.0f} meV deep, Nv = {Nv:.1e}: ionized {100*ionized:.1f} %")
print(f"gap narrowing {narrowing*1000:.0f} meV: drop changes {100*narrow_change:.2f} %")
print(f"Auger {auger:.0e} cm6/s: lifetime {auger_time*1e6:.1f} us")
print(f"350 K, same mobility and lifetime: electron drop {hot_drop:.3f} meV")
print(f"peak field at 0.6 V, -1 V = {m['field']/1e6:.3f}, {rev['field']/1e6:.3f} MV/cm")
print("checks complete")
```

It prints:

```
T = 300 K, kT = 25.852 meV, ni = 1.0e+10 cm^-3
NA = 2.0e+17, ND = 5.0e+17 cm^-3, rel. permittivity 11.7
mobility n, p = 500, 200 cm2/Vs; lifetime 10 ns
silicon on each side = 2.0 um; delta = 0.05
built-in voltage = 0.893 V
diffusion constant n, p = 12.93, 5.17 cm2/s
diffusion length n, p = 3.595, 2.274 um
Debye length p side, n side = 9.14, 5.78 nm
edge integral I = 2.6251, its upper bound = 2.7057
Forward bias: width, current, drops (solved / formula / bound)
V = 0.2 V: W = 114.6 nm, J = 2.254e-06 A/cm2
  electron drop 0.3517 / 0.3504 / 0.3770 meV
  hole drop 0.2472 / 0.2459 / 0.2877 meV
V = 0.4 V: W = 101.6 nm, J = 1.694e-04 A/cm2
  electron drop 0.3504 / 0.3492 / 0.3727 meV
  hole drop 0.2470 / 0.2457 / 0.2803 meV
V = 0.6 V: W = 85.2 nm, J = 9.122e-02 A/cm2
  electron drop 0.3486 / 0.3474 / 0.3678 meV
  hole drop 0.2468 / 0.2454 / 0.2722 meV
V = 0.7 V: W = 73.8 nm, J = 3.988e+00 A/cm2
  electron drop 0.3439 / 0.3462 / 0.3647 meV
  hole drop 0.2478 / 0.2451 / 0.2675 meV
Details at 0.6 V
reach n, p = 1.774, 1.592 um
s for electrons = 0.01353
electron density at p edge = 6.223e+12 cm^-3
current integral, level difference = 0.3504, 0.3504 meV
share of electron drop on p side = 99.99 %
peak electron drift / net electron current = 8.24e+06
sum of majority drops in neutral regions = 1.25e-03 meV
Recombination at 0.2 V
electron current at n edge / at p edge = 169.2
recombination part of drop = 0.00111 meV
its bound = 0.01314 meV
bound with largest current outside integral = 59.76 meV
Outside the moderate forward range
-1 V electron drop solved, formula = -0.8892, -0.8891 eV
-1 V hole drop solved, formula = -0.8798, -0.8797 eV
0.8 V: J = 171.1 A/cm2, n/NA at p edge = 0.0662
0.8 V junction drops n, p = 0.249, 0.246 meV
0.8 V sum of neutral-region drops = 1.919 meV
Neglected effects (rough silicon parameters)
velocity saturation 1e+07 cm/s: adds up to 0.179 meV
degeneracy, Nc = 2.8e+19 cm^-3: level shift 0.163 meV
acceptors 45 meV deep, Nv = 3.1e+19: ionized 88.5 %
gap narrowing 30 meV: drop changes -0.14 %
Auger 3e-31 cm6/s: lifetime 13.3 us
350 K, same mobility and lifetime: electron drop 0.432 meV
peak field at 0.6 V, -1 V = 0.103, 0.285 MV/cm
checks complete
```
